**Susceptibility and loss peak of exp[−√(t/τ)]**

The program tests the closed form $F=\sqrt\pi\,z\,e^{z^2}\mathrm{erfc}(z)$, with $z=1/(2\sqrt{i\omega\tau})$, for the normalised susceptibility $F=\chi'-i\chi''$ of a dielectric with relaxation time $\tau$ at angular frequency $\omega$. It asserts agreement with time-domain Fourier integrals at four frequencies; the largest difference is $3.3\times10^{-12}$. It also asserts the slope formula against finite differences, the low- and high-frequency limits, and the representation by a distribution of Debye rates. On finite frequency grids it asserts that the loss has a single maximum and that the ratio used in the uniqueness proof decreases. The root of the slope and a direct maximisation without the error function both give $\omega_p\tau=0.736981$, with peak loss $\chi''=0.273488$. For rough poly(vinyl acetate) inputs with $\tau=1$ ms, the peak lies at 117 Hz, compared with $1/(2\pi\tau)=159$ Hz. The remaining lines size neglected effects, including the stretching exponent, dc conduction and a temperature change of 1 K.

## Numerical check

```python
"""
Result under test: for the relaxation function phi(t) = exp(-sqrt(t/tau)),
the normalised susceptibility (time factor exp(+i omega t))
    F = integral_0^inf (-dphi/dt) exp(-i omega t) dt = chi1 - i chi2
equals  F = sqrt(pi) z exp(z^2) erfc(z),  z = 1/(2 sqrt(i w)),  w = omega tau.
The loss chi2 has one maximum, where 2 w chi2 = 1 - chi1.
Symbols: tau relaxation time, omega angular frequency, chi1 storage part,
chi2 loss part, both divided by the relaxation strength delta_eps.
Material inputs are rough typical values for poly(vinyl acetate) near 340 K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, wofz


def z_of(w):
    return np.exp(-0.25j * np.pi) / (2 * np.sqrt(w))


def F_closed(w):
    # wofz(i z) = exp(z^2) erfc(z), evaluated without overflow
    z = z_of(w)
    return np.sqrt(np.pi) * z * wofz(1j * z)


def loss(w):
    return -F_closed(w).imag


def slope(w):
    """Derived formula for d chi2 / d ln w."""
    F = F_closed(w)
    return 0.5 * ((1 - F.real) / (2 * w) + F.imag)


# --- closed form against the Fourier integral in the time domain ---
def phi(t):
    return np.exp(-np.sqrt(t))


worst_closed = 0.0
for w in (0.05, 0.7, 1.0, 20.0):
    opts = dict(wvar=w, epsabs=1e-10, limit=500, limlst=300)
    cos_part = quad(phi, 0, np.inf, weight='cos', **opts)[0]
    sin_part = quad(phi, 0, np.inf, weight='sin', **opts)[0]
    F_time = 1 - w * sin_part - 1j * w * cos_part
    worst_closed = max(worst_closed, abs(F_time - F_closed(w)))
assert worst_closed < 1e-6

# --- direct quadrature in x = sqrt(t/tau), no error function used ---
nodes, weights = np.polynomial.legendre.leggauss(1000)
x = 15.0 * (nodes + 1)
wx = 15.0 * weights


def loss_direct(w, beta=0.5):
    return np.sum(wx * np.exp(-x) * np.sin(w * x**(1 / beta)))


for w in (0.3, 1.5):
    h = 1e-3
    numeric = (loss_direct(w * np.exp(h)) - loss_direct(w * np.exp(-h))) / (2*h)
    assert abs(numeric - slope(w)) < 1e-6

# --- limits at low and high frequency, including the second terms ---
w_low, w_high = 1e-3, 1e4
assert abs((2 * w_low - loss(w_low)) / w_low**3 / 120 - 1) < 1e-3
high_form = np.sqrt(np.pi / (8 * w_high)) - 1 / (2 * w_high)
assert abs(loss(w_high) - high_form) < 3e-7
mean_time = quad(phi, 0, np.inf)[0]
assert abs(mean_time - 2) < 1e-6

# --- superposition of Debye processes with rates r = exp(u) ---
u = np.arange(-6.0, 70.0, 0.02)
q = np.exp(-u / 2 - np.exp(-u) / 4) / (2 * np.sqrt(np.pi))
for t in (0.1, 1.0, 9.0):
    assert abs(np.sum(q * np.exp(-t * np.exp(u))) * 0.02 - phi(t)) < 1e-8
for w in (0.1, 0.8, 30.0):
    debye_sum = np.sum(q / (2 * np.cosh(u - np.log(w)))) * 0.02
    assert abs(debye_sum - loss(w)) < 1e-8
r_mode = np.exp(u[np.argmax(q)])
assert abs(r_mode - 0.5) < 0.02  # grid spacing limits this comparison

# --- one maximum only: slope divided by the shifted kernel must fall ---
scan = np.logspace(-2, 3, 200)
ratio = slope(scan) * 2 * np.cosh(np.log(2 * scan))
assert np.all(np.diff(ratio) < 0)
wide_loss = loss(np.logspace(-5, 6, 600))
assert np.sum(np.diff(np.sign(np.diff(wide_loss))) != 0) == 1

# --- the peak, by the root of the slope and by direct maximisation ---
assert slope(0.5) > 0 > slope(1.0)
w_peak = brentq(slope, 0.5, 1.0, xtol=1e-14)
direct = minimize_scalar(lambda w: -loss_direct(w), bounds=(0.2, 2.0),
                         method='bounded', options=dict(xatol=1e-9))
assert abs(direct.x - w_peak) < 1e-5  # flat top limits a direct search
peak = loss(w_peak)
assert abs(-direct.fun - peak) < 1e-9
w_left = brentq(lambda w: loss(w) - peak / 2, 1e-3, w_peak)
w_right = brentq(lambda w: loss(w) - peak / 2, w_peak, 1e3)
width = np.log10(w_right / w_left)


def debye(w):
    return w / (1 + w * w)


d_left = brentq(lambda w: debye(w) - 0.25, 1e-3, 1)
d_right = brentq(lambda w: debye(w) - 0.25, 1, 1e3)
debye_width = np.log10(d_right / d_left)


# --- other stretching exponents, on a rotated contour with damped oscillation ---
def loss_beta(w, beta):
    c = np.exp(-0.5j * np.pi * beta)
    return -np.sum(wx * c * np.exp(-c * x - w * x**(1 / beta))).imag


def peak_beta(beta):
    return minimize_scalar(lambda w: -loss_beta(w, beta), bounds=(0.2, 2.0),
                           method='bounded', options=dict(xatol=1e-9)).x


for beta in (0.45, 0.5, 0.55):
    assert abs(loss_beta(0.8, beta) - loss_direct(0.8, beta)) < 1e-6
assert abs(peak_beta(0.5) - w_peak) < 1e-5

# --- worked example: rough inputs ---
T, tau, delta_eps = 340.0, 1e-3, 6.0
thickness, voltage = 50e-6, 1.0
sigma_cm = 1e-12           # dc conductivity, S/cm
activation_eV = 2.5        # apparent activation energy near T
sec_strength, sec_tau, sec_exp = 0.3, 1e-7, 0.5   # secondary process
t_micro = 1e-12            # microscopic time, s
dipole_D = 2.0             # dipole moment, debye

f_peak = w_peak / (2 * np.pi * tau)
f_tau = 1 / (2 * np.pi * tau)
sigma = 100 * sigma_cm


def conduction(w):
    return sigma * tau / (w * const.epsilon_0)


with_dc = minimize_scalar(lambda w: -(delta_eps * loss(w) + conduction(w)),
                          bounds=(0.3, 2.0), method='bounded',
                          options=dict(xatol=1e-9)).x
kT_eV = const.k / const.e
shift_1K = np.exp(activation_eV / kT_eV * (1 / T - 1 / (T + 1))) - 1
sec_loss = -(sec_strength
             / (1 + (1j * w_peak * sec_tau / tau)**sec_exp)).imag
early = 1 - np.exp(-np.sqrt(t_micro / tau))
field = voltage / thickness
dipole = dipole_D * 1e-21 / const.c
linearity = dipole * field / (const.k * T)


def cplx(v):
    return f"{v.real:.6f} {v.imag:+.6f} i"


print("Dimensionless results (w = omega tau)")
print(f"largest error of closed form vs time integral: {worst_closed:.1e}")
print(f"mean relaxation time / tau: {mean_time:.6f}")
for w in (0.5, 0.6, 0.7, 0.8, 0.9, 1.0):
    print(f"w={w:.1f}: loss {loss(w):.6f}, slope {slope(w):+.6f}")
for name, w in (("w=1", 1.0), ("peak", w_peak)):
    print(f"{name}: z = {cplx(z_of(w))}")
    print(f"{name}: erfc(z) = {cplx(erfc(z_of(w)))}")
    print(f"{name}: F = {cplx(F_closed(w))}")
print(f"peak position omega_p tau: {w_peak:.6f}")
print(f"same from direct maximisation: {direct.x:.6f}")
print(f"1/(omega_p tau): {1 / w_peak:.6f}")
print(f"peak loss / delta_eps: {peak:.6f}")
print(f"loss at 1/tau over peak loss: {loss(1.0) / peak:.6f}")
print(f"half-height points w: {w_left:.5f} and {w_right:.5f}")
print(f"full width at half height: {width:.4f} decades")
print(f"Debye width: {debye_width:.4f} decades")
print("Example, rough inputs")
print(f"T = {T:.0f} K, tau = {tau*1e3:.1f} ms, delta_eps = {delta_eps:.1f}")
print(f"film {thickness*1e6:.0f} um, voltage {voltage:.1f} V")
print(f"peak frequency: {f_peak:.2f} Hz")
print(f"1/(2 pi tau): {f_tau:.2f} Hz")
print(f"dielectric loss at peak: {delta_eps * peak:.4f}")
print(f"dielectric loss at 1/tau: {delta_eps * loss(1.0):.4f}")
print("Neglected effects")
for beta in (0.45, 0.55):
    print(f"exponent {beta:.2f}: omega_p tau = {peak_beta(beta):.4f}")
print(f"dc conductivity input: {sigma_cm:.1e} S/cm")
print(f"conduction loss at peak: {conduction(w_peak):.4f}")
print(f"peak shift by conduction: {100*(with_dc/w_peak-1):.2f} %")
print(f"apparent activation energy input: {activation_eV:.1f} eV")
print(f"peak frequency change for +1 K: {100*shift_1K:.1f} %")
print(f"secondary inputs: strength {sec_strength:.1f}, time {sec_tau*1e6:.1f} us")
print(f"secondary Cole-Cole exponent: {sec_exp:.1f}")
print(f"secondary loss at peak: {sec_loss:.5f}")
print(f"fraction relaxed before {t_micro*1e12:.0f} ps: {early:.2e}")
print(f"field: {field*1e-8:.1e} MV/cm, dipole input: {dipole_D:.1f} D")
print(f"dipole energy / kT: {linearity:.1e}")
print("all assertions hold")
```

Printed output:

```
Dimensionless results (w = omega tau)
largest error of closed form vs time integral: 3.3e-12
mean relaxation time / tau: 2.000000
w=0.5: loss 0.268233, slope +0.027502
w=0.6: loss 0.272036, slope +0.014275
w=0.7: loss 0.273399, slope +0.003483
w=0.8: loss 0.273265, slope -0.005399
w=0.9: loss 0.272190, slope -0.012782
w=1.0: loss 0.270514, slope -0.018976
w=1: z = 0.353553 -0.353553 i
w=1: erfc(z) = 0.570447 +0.363359 i
w=1: F = 0.534878 -0.270514 i
peak: z = 0.411839 -0.411839 i
peak: erfc(z) = 0.488493 +0.407275 i
peak: F = 0.596889 -0.273488 i
peak position omega_p tau: 0.736981
same from direct maximisation: 0.736981
1/(omega_p tau): 1.356888
peak loss / delta_eps: 0.273488
loss at 1/tau over peak loss: 0.989123
half-height points w: 0.08717 and 13.47596
full width at half height: 2.1892 decades
Debye width: 1.1439 decades
Example, rough inputs
T = 340 K, tau = 1.0 ms, delta_eps = 6.0
film 50 um, voltage 1.0 V
peak frequency: 117.29 Hz
1/(2 pi tau): 159.15 Hz
dielectric loss at peak: 1.6409
dielectric loss at 1/tau: 1.6231
Neglected effects
exponent 0.45: omega_p tau = 0.7154
exponent 0.55: omega_p tau = 0.7595
dc conductivity input: 1.0e-12 S/cm
conduction loss at peak: 0.0153
peak shift by conduction: -3.86 %
apparent activation energy input: 2.5 eV
peak frequency change for +1 K: 28.4 %
secondary inputs: strength 0.3, time 0.1 us
secondary Cole-Cole exponent: 0.5
secondary loss at peak: 0.00180
fraction relaxed before 1 ps: 3.16e-05
field: 2.0e-04 MV/cm, dipole input: 2.0 D
dipole energy / kT: 2.8e-05
all assertions hold
```
